# Why growth-axis spins in a symmetric (110) well escape D'yakonov-Perel relaxation: a program that tests the result

```python
"""
Result under test: in a symmetric (110) zinc-blende quantum well the Dresselhaus
field, projected on the lowest subband, is parallel to the growth axis Z:
    hbar*Omega_Z = gamma*kX*(<kZ^2> - kX^2 + 2*kY^2),  Omega_X = Omega_Y = 0,
so spin along Z has no D'yakonov-Perel relaxation, while in-plane spin relaxes.
Axes: X = [-110], Y = [001], Z = [110].  H = gamma*sigma.kappa = (hbar/2)*sigma.Omega.
gamma: Dresselhaus constant; alpha: Rashba constant; tau: scattering time.
Internal units: eV, nm, ps.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------------------------------------------------------- parameters
HBAR = const.hbar / const.e * 1e12            # eV ps
KB = const.k / const.e                        # eV/K
mass_ratio = 0.07
width = 10.0                                  # nm
barrier = 0.25                                # eV
gamma = 0.020                                 # eV nm^3
density_cm2 = 4e11
mobility = 1e4                                # cm^2/Vs
temperature = 20.0                            # K
residual_field = 0.01                         # MV/cm
so_length2 = 0.05                             # nm^2, alpha = so_length2 * e * field
gap = 1.5                                     # eV, rough, for nonparabolicity only

mass = mass_ratio * const.m_e
h2m = const.hbar**2 / (2 * mass) / const.e * 1e18      # eV nm^2
tau = mass * mobility * 1e-4 / const.e * 1e12          # ps
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)     # 1/nm
e_fermi = h2m * k_fermi**2
force = residual_field * 0.1                           # eV/nm
alpha = so_length2 * force                             # eV nm

AXES_110 = np.array([[-1, 1, 0], [0, 0, np.sqrt(2)], [1, 1, 0]]) / np.sqrt(2)
AXES_001 = np.eye(3)


def bulk_kappa(k):
    """Dresselhaus vector from its definition in cubic axes."""
    x, y, z = k
    return [x * (y**2 - z**2), y * (z**2 - x**2), z * (x**2 - y**2)]


def kappa_in_frame(kx, ky, kz, axes):
    """Same vector, components and arguments taken in the well frame."""
    k = np.array([kx + 0 * kz, ky + 0 * kz, kz])
    return axes @ np.array(bulk_kappa(axes.T @ k))


# ------------------------------------------------- symbolic rotation of the field
X, Y, Z = sp.symbols("X Y Z", real=True)
R = sp.Matrix([[-1, 1, 0], [0, 0, sp.sqrt(2)], [1, 1, 0]]) / sp.sqrt(2)
assert sp.simplify(R * R.T - sp.eye(3)) == sp.zeros(3) and sp.simplify(R.det()) == 1
rotated = R * sp.Matrix(bulk_kappa(list(R.T * sp.Matrix([X, Y, Z]))))
derived = sp.Matrix([Z * (X**2 + 2 * Y**2 - Z**2) / 2, -2 * X * Y * Z,
                     X * (Z**2 - X**2 + 2 * Y**2) / 2])
assert (rotated - derived).applyfunc(sp.expand) == sp.zeros(3, 1)


# -------------------------------------------- confined states in a plane-wave basis
def well_hamiltonian(slope, cell=40.0, nmax=60):
    """Finite well, with potential slope*z inside it; returns kZ grid and matrix."""
    kz = 2 * np.pi * np.arange(-nmax, nmax + 1) / cell
    q = kz[:, None] - kz[None, :]
    a = width / 2
    zero = np.abs(q) < 1e-12
    qs = np.where(zero, 1.0, q)
    box = np.where(zero, 2 * a, 2 * np.sin(qs * a) / qs) / cell
    ramp = np.where(zero, 0, -2j * (np.sin(qs * a) / qs**2
                                    - a * np.cos(qs * a) / qs)) / cell
    potential = barrier * (np.eye(len(kz)) - box) + slope * ramp
    return kz, np.diag(h2m * kz**2) + potential


def lowest_subband(slope, **basis):
    kz, h = well_hamiltonian(slope, **basis)
    energy, vec = np.linalg.eigh(h)
    return kz, energy, np.abs(vec[:, 0])**2


kz, levels, weight = lowest_subband(0.0)
kz2 = weight @ kz**2
_, levels_fine, weight_fine = lowest_subband(0.0, cell=50.0, nmax=120)
kz_fine = 2 * np.pi * np.arange(-120, 121) / 50.0
kz2_shift = weight_fine @ kz_fine**2 - kz2
e21 = levels[1] - levels[0]

# analytic finite well as the other road
k_top = np.pi / width * (1 - 1e-9)
k0 = brentq(lambda k: k * np.sin(k * width / 2)
            - np.sqrt(barrier / h2m - k**2) * np.cos(k * width / 2), 1e-6, k_top)
decay = np.sqrt(barrier / h2m - k0**2)
kz2_formula = k0**2 * width / (width + 2 / decay)
outside = np.cos(k0 * width / 2)**2 / decay / (width / 2 + 1 / decay)
assert abs(levels[0] / (h2m * k0**2) - 1) < 1e-4
assert abs(kz2 / kz2_formula - 1) < 1e-3      # basis truncation at the potential step
assert abs(kz2_shift / kz2) < 1e-3

# odd moments vanish in a biased well too
_, _, weight_tilt = lowest_subband(force)
kz2_tilt = weight_tilt @ kz**2
for w in (weight, weight_tilt):
    assert abs(w @ kz) < 1e-9 and abs(w @ kz**3) < 1e-9

# ------------------------------------------------------ projected precession vector
n_angle = 48
theta = 2 * np.pi * np.arange(n_angle) / n_angle


def projected_omega(k, axes, w=weight):
    """Precession vectors (1/ps) on a circle of radius k, by explicit averaging."""
    return np.array([2 * gamma / HBAR
                     * kappa_in_frame(k * np.cos(t), k * np.sin(t), kz, axes) @ w
                     for t in theta])


def harmonics(k):
    """Derived first and third angular harmonics of Omega_Z in the (110) well."""
    return gamma * k * (kz2 - k**2 / 4) / HBAR, -0.75 * gamma * k**3 / HBAR


omega_110 = projected_omega(k_fermi, AXES_110)
omega_tilt = projected_omega(k_fermi, AXES_110, weight_tilt)
omega_001 = projected_omega(k_fermi, AXES_001)
om1, om3 = harmonics(k_fermi)
assert np.allclose(omega_110[:, 2], om1 * np.cos(theta) + om3 * np.cos(3 * theta),
                   atol=1e-9)
for om in (omega_110, omega_tilt):
    assert np.max(np.abs(om[:, :2])) < 1e-7 * np.max(np.abs(om[:, 2]))
assert np.max(np.abs(omega_001[:, :2])) > 0.1          # contrast: in-plane field
assert np.max(np.abs(omega_001[:, 2])) < 1e-7

# ------------------------------------- full Hamiltonian: all subbands and both spins
PAULI = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.diag([1.0, -1.0]).astype(complex)]
kx_test, ky_test = k_fermi * np.cos(0.6), k_fermi * np.sin(0.6)


def full_hamiltonian(slope, axes):
    _, h = well_hamiltonian(slope)
    total = np.kron(np.eye(2), h + h2m * k_fermi**2 * np.eye(len(kz)))
    kap = kappa_in_frame(kx_test, ky_test, kz, axes)
    return total + gamma * sum(np.kron(s, np.diag(c)) for s, c in zip(PAULI, kap))


def spin_of_lowest(h):
    energy, vec = np.linalg.eigh(h)
    v = vec[:, 0]
    spin = [np.real(v.conj() @ np.kron(s, np.eye(len(kz))) @ v) for s in PAULI]
    return energy[1] - energy[0], np.array(spin)


mirror = np.kron(PAULI[2], np.eye(len(kz))[::-1])      # parity in Z times sigma_Z


def mirror_breaking(h):
    return np.max(np.abs(h @ mirror - mirror @ h))


h_sym, h_tilt = full_hamiltonian(0.0, AXES_110), full_hamiltonian(force, AXES_110)
assert mirror_breaking(h_sym) < 1e-11
assert mirror_breaking(h_tilt) > 1e-5
assert mirror_breaking(full_hamiltonian(0.0, AXES_001)) > 1e-5
split_full, spin_sym = spin_of_lowest(h_sym)
_, spin_tilt = spin_of_lowest(h_tilt)
split_formula = abs(gamma * kx_test * (kz2 - kx_test**2 + 2 * ky_test**2))
assert abs(split_full / split_formula - 1) < 1e-3      # higher orders in gamma
angle_sym = np.hypot(*spin_sym[:2]) / abs(spin_sym[2])
angle_tilt = np.hypot(*spin_tilt[:2]) / abs(spin_tilt[2])
assert angle_sym < 1e-7 and angle_tilt > 1e-6
mixing = (1 - abs(spin_sym[2])) / 2                    # weight of the opposite spin


# --------------------------------------------------------- kinetic equation for spin
def kinetic_matrix(omega, scatter):
    """dS/dt = M S for spins on the circle; scatter[j, l] = rate between angles."""
    n = len(omega)
    m = np.kron(scatter - np.diag(scatter.sum(axis=1)), np.eye(3))
    for j, (a, b, c) in enumerate(omega):
        m[3*j:3*j+3, 3*j:3*j+3] += np.array([[0, -c, b], [c, 0, -a], [-b, a, 0]])
    return m


def isotropic(t):
    return np.full((n_angle, n_angle), 1 / (n_angle * t))


def slow_rates(omega, scatter):
    return np.sort(-np.linalg.eigvals(kinetic_matrix(omega, scatter)).real)[:3]


def rate_tensor(omega, t):
    second = omega.T @ omega / n_angle
    return t * (np.trace(second) * np.eye(3) - second)


def remaining_z(omega, time):
    start = np.tile([0.0, 0.0, 1.0], n_angle)
    return (expm(kinetic_matrix(omega, isotropic(tau)) * time) @ start)[2::3].mean()


# motional-narrowing formula, tested deep in its regime
short = tau / 10
rates = slow_rates(omega_110, isotropic(short))
assert abs(rates[0]) < 1e-9
assert np.allclose(rates[1:], 0.5 * (om1**2 + om3**2) * short, rtol=3e-3)
rates = slow_rates(omega_001, isotropic(short))
gamma_001 = 4 * gamma**2 * k_fermi**2 / HBAR**2 * (
    (kz2 - k_fermi**2 / 4)**2 + k_fermi**4 / 16)
assert abs(rates[2] / (gamma_001 * short) - 1) < 5e-3

# forward-peaked scattering at large k, where the third harmonic matters
k_big = 0.4
kernel = np.exp(2 * np.cos(theta[:, None] - theta[None, :])) / n_angle
inverse_tau = [np.sum(kernel[0] * (1 - np.cos(n * theta))) for n in (1, 3)]
scale = 1 / (0.01 * inverse_tau[0])                    # makes tau_1 = 0.01 ps
tau1, tau3 = [1 / (scale * r) for r in inverse_tau]
b1, b3 = harmonics(k_big)
rates = slow_rates(projected_omega(k_big, AXES_110), scale * kernel)
assert abs(rates[0]) < 1e-8
assert np.allclose(rates[1:], 0.5 * (b1**2 * tau1 + b3**2 * tau3), rtol=3e-3)

# residual Rashba field: long-time rate from the coupled Y-Z block
rashba = 2 * alpha * k_fermi / HBAR * np.column_stack(
    [np.sin(theta), -np.cos(theta), 0 * theta])
omega_biased = omega_tilt + rashba
tensor = rate_tensor(omega_biased, tau)
zz_formula = 4 * alpha**2 * k_fermi**2 * tau / HBAR**2
assert abs(tensor[2, 2] / zz_formula - 1) < 1e-6
slow_formula = tensor[2, 2] - tensor[1, 2]**2 / tensor[1, 1]
slow_short = slow_rates(omega_biased, isotropic(short))[0]
assert abs(slow_short / (slow_formula / 10) - 1) < 0.04  # next order in Rashba/Dresselhaus
slow_biased = slow_rates(omega_biased, isotropic(tau))[0]

# ------------------------------------------------------------ example and estimates
inplane_formula = 0.5 * (om1**2 + om3**2) * tau
inplane_kinetic = slow_rates(omega_110, isotropic(tau))[1]
z001_kinetic = slow_rates(omega_001, isotropic(tau))[2]
left_sym = remaining_z(omega_110, 1000.0)
left_biased = remaining_z(omega_biased, 1000.0)
left_001 = remaining_z(omega_001, 1000.0)
assert abs(left_sym - 1) < 1e-6 and left_001 < 0.01 < left_biased < 1

kt = KB * temperature
chem = kt * np.log(np.expm1(e_fermi / kt))
energy = np.linspace(1e-6, e_fermi + 30 * kt, 6001)
slope_f = 1 / (4 * kt * np.cosh((energy - chem) / (2 * kt))**2)
h1, h3 = harmonics(np.sqrt(energy / h2m))
thermal = np.sum(slope_f * 0.5 * (h1**2 + h3**2) * tau) / np.sum(slope_f)
second_filling = kt * np.log1p(np.exp((chem - e21) / kt)) / e_fermi
mixing_rate = 8 * mixing / tau          # upper bound: flip chance 4*mixing, though amplitudes largely cancel
ey_rate = 2 * (so_length2 * k_fermi)**2 * kz2 / tau


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("well width", width, "nm")
show("barrier height", barrier, "eV")
show("effective mass", mass_ratio, "m0")
show("Dresselhaus constant gamma", gamma, "eV nm^3")
show("electron density", density_cm2, "cm^-2")
show("mobility", mobility, "cm^2/Vs")
show("temperature", temperature, "K")
show("scattering time tau", tau, "ps")
show("Fermi wave number", k_fermi, "nm^-1")
show("Fermi energy", e_fermi, "eV")
show("wave number k0 inside the well", k0, "nm^-1")
show("barrier decay constant", decay, "nm^-1")
show("lowest subband energy", levels[0], "eV")
show("subband spacing E2-E1", e21, "eV")
show("<kZ^2>, plane waves", kz2, "nm^-2", 5)
show("<kZ^2>, finite-well formula", kz2_formula, "nm^-2", 5)
show("<kZ^2> shift, larger cell and cutoff", kz2_shift, "nm^-2", 2)
show("first harmonic of Omega_Z", om1, "ps^-1")
show("third harmonic of Omega_Z", om3, "ps^-1")
show("first harmonic times tau", om1 * tau)
show("test direction of k from X", 0.6, "rad")
show("spin splitting there, full Hamiltonian", split_full, "eV", 5)
show("spin splitting there, projected formula", split_formula, "eV", 5)
show("spin tilt from Z, symmetric well", angle_sym, "rad", 2)
show("spin tilt from Z, biased well, no Rashba term", angle_tilt, "rad", 2)
show("in-plane spin lifetime (110), formula", 1 / inplane_formula, "ps")
show("in-plane spin lifetime (110), kinetic equation", 1 / inplane_kinetic, "ps")
show("S_Z lifetime (001), formula", 1 / (gamma_001 * tau), "ps")
show("S_Z lifetime (001), kinetic equation", 1 / z001_kinetic, "ps")
show("S_Z left after 1 ns, symmetric (110)", left_sym, "", 6)
show("S_Z left after 1 ns, biased (110)", left_biased)
show("S_Z left after 1 ns, (001)", left_001, "", 2)
show("residual field", residual_field, "MV/cm")
show("Rashba coefficient alpha/(eF), rough", so_length2, "nm^2")
show("Rashba constant alpha", alpha, "eV nm")
show("1/Gamma_ZZ from Rashba", 1 / zz_formula, "ps")
show("long-time S_Z lifetime, coupled-rate formula", 1 / slow_formula, "ps")
show("long-time S_Z lifetime, kinetic equation", 1 / slow_biased, "ps")
show("relative change of <kZ^2> by residual field", kz2_tilt / kz2 - 1, "", 2)
show("opposite-spin weight by subband mixing, test direction", mixing, "", 2)
show("S_Z lifetime, subband mixing, pessimistic lower bound", 1 / mixing_rate, "ps", 1)
show("S_Z lifetime, Elliott-Yafet estimate, scatterers inside the well", 1 / ey_rate, "ps", 1)
show("thermal energy kT", kt, "eV")
show("thermal in-plane rate / rate at Fermi energy", thermal / inplane_formula)
show("fraction of electrons in second subband", second_filling, "", 2)
show("probability in the barriers", outside, "", 3)
show("band gap for nonparabolicity, rough", gap, "eV")
show("nonparabolicity (E1+EF)/gap", (levels[0] + e_fermi) / gap, "", 2)
print("no test failed")
```

Running it gives:

```
well width: 10 nm
barrier height: 0.25 eV
effective mass: 0.07 m0
Dresselhaus constant gamma: 0.02 eV nm^3
electron density: 4e+11 cm^-2
mobility: 1e+04 cm^2/Vs
temperature: 20 K
scattering time tau: 0.398 ps
Fermi wave number: 0.1585 nm^-1
Fermi energy: 0.01368 eV
wave number k0 inside the well: 0.2413 nm^-1
barrier decay constant: 0.6333 nm^-1
lowest subband energy: 0.0317 eV
subband spacing E2-E1: 0.09037 eV
<kZ^2>, plane waves: 0.044266 nm^-2
<kZ^2>, finite-well formula: 0.044266 nm^-2
<kZ^2> shift, larger cell and cutoff: 2.9e-07 nm^-2
first harmonic of Omega_Z: 0.183 ps^-1
third harmonic of Omega_Z: -0.0908 ps^-1
first harmonic times tau: 0.07282
test direction of k from X: 0.6 rad
spin splitting there, full Hamiltonian: 0.00011297 eV
spin splitting there, projected formula: 0.00011297 eV
spin tilt from Z, symmetric well: 2.4e-11 rad
spin tilt from Z, biased well, no Rashba term: 0.00013 rad
in-plane spin lifetime (110), formula: 120.4 ps
in-plane spin lifetime (110), kinetic equation: 120.2 ps
S_Z lifetime (001), formula: 18.26 ps
S_Z lifetime (001), kinetic equation: 17.88 ps
S_Z left after 1 ns, symmetric (110): 1
S_Z left after 1 ns, biased (110): 0.8619
S_Z left after 1 ns, (001): 5.2e-25
residual field: 0.01 MV/cm
Rashba coefficient alpha/(eF), rough: 0.05 nm^2
Rashba constant alpha: 5e-05 eV nm
1/Gamma_ZZ from Rashba: 4331 ps
long-time S_Z lifetime, coupled-rate formula: 7171 ps
long-time S_Z lifetime, kinetic equation: 7272 ps
relative change of <kZ^2> by residual field: 0.0014
opposite-spin weight by subband mixing, test direction: 6.4e-06
S_Z lifetime, subband mixing, pessimistic lower bound: 8e+03 ps
S_Z lifetime, Elliott-Yafet estimate, scatterers inside the well: 7e+04 ps
thermal energy kT: 0.001723 eV
thermal in-plane rate / rate at Fermi energy: 1.019
fraction of electrons in second subband: 6e-21
probability in the barriers: 0.0304
band gap for nonparabolicity, rough: 1.5 eV
nonparabolicity (E1+EF)/gap: 0.03
no test failed
```
